# Rejection-free Monte Carlo for nitride dissolution, checked against the master equation: a program that tests the result

```python
"""
Result under test: rejection-free kinetic Monte Carlo (KMC) samples exactly the
master equation of a dissolving cluster. Its mean dissolution time obeys
    T(S) = [1 + sum_i k_i(S) T(S without i)] / K(S),   T(empty) = 0.
S: set of occupied cells; k_i: removal rate of cell i, set by its number n of
remaining face contacts (support included); K: sum of the k_i.
k_n = (kT/2pi) exp(-(E0+n*eps)/kT) in atomic units; n=6 is unreachable.
The cells are a coarse lattice model of silicon nitride or SiO2 in hot acid.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu, expm_multiply

rng = random.Random(20417).random
EV = const.e
HARTREE = const.physical_constants["Hartree energy"][0]
ATOMIC_TIME = const.physical_constants["atomic unit of time"][0]

# Model inputs: energies in eV, temperature in K
TEMP = 433.0
E0_NIT, EPS_NIT = 0.97, 0.05
E0_OX, EPS_OX = 1.07, 0.06
kT = const.k * TEMP / EV


def rates(e0, eps, temp=TEMP):
    """Removal rates in 1/s for n = 0..6."""
    thermal_au = const.k * temp / HARTREE
    barrier_au = (e0 + eps * np.arange(7)) * EV / HARTREE
    k = thermal_au / (2 * np.pi) * np.exp(-barrier_au / thermal_au) / ATOMIC_TIME
    k[6] = 0.0
    return k


def box(nx, ny, nz, periodic=False):
    """Face-neighbour lists and support contacts of a block of cells."""
    neigh, support = [], []
    for z in range(nz):
        for y in range(ny):
            for x in range(nx):
                near = []
                for dx, dy, dz in ((1, 0, 0), (-1, 0, 0), (0, 1, 0),
                                   (0, -1, 0), (0, 0, 1), (0, 0, -1)):
                    a, b, c = x + dx, y + dy, z + dz
                    if periodic:
                        a, b = a % nx, b % ny
                    if 0 <= a < nx and 0 <= b < ny and 0 <= c < nz:
                        near.append((c * ny + b) * nx + a)
                neigh.append(near)
                support.append(1 if z == 0 else 0)
    return neigh, support


def kmc_run(neigh, support, k):
    """Dissolve everything; return event times and the sum of 1/K."""
    coord = [s + len(v) for s, v in zip(support, neigh)]
    classes = [[] for _ in range(7)]
    slot = [0] * len(neigh)
    for i, c in enumerate(coord):
        slot[i] = len(classes[c])
        classes[c].append(i)

    def take_out(i, c):
        last = classes[c].pop()
        if last != i:
            classes[c][slot[i]] = last
            slot[last] = slot[i]

    t, mean_clock, times = 0.0, 0.0, []
    for _ in range(len(neigh)):
        weights = [k[c] * len(classes[c]) for c in range(6)]
        total = sum(weights)
        t -= math.log(1.0 - rng()) / total
        mean_clock += 1.0 / total
        x, c = rng() * total, 0
        while c < 5 and x >= weights[c]:
            x -= weights[c]
            c += 1
        while not classes[c]:      # guards against rounding at the upper end
            c -= 1
        i = classes[c][int(rng() * len(classes[c]))]
        take_out(i, c)
        coord[i] = -1
        for j in neigh[i]:
            c = coord[j]
            if c >= 0:
                take_out(j, c)
                coord[j] = c - 1
                slot[j] = len(classes[c - 1])
                classes[c - 1].append(j)
        times.append(t)
    return times, mean_clock


# ---------- exact first-passage recursion for the small cluster ----------
NX, NY, NZ = 3, 2, 2
neigh, support = box(NX, NY, NZ)
N = len(neigh)
FULL = 2**N - 1
STATES = np.arange(2**N)
BITS = 1 << np.arange(N)
occ = (STATES[:, None] & BITS > 0).astype(int)
LEVELS = [np.where(occ.sum(1) == m)[0] for m in range(1, N + 1)]
adj = np.zeros((N, N), int)
for i, near in enumerate(neigh):
    adj[i, near] = 1
contacts = occ @ adj + np.array(support)


def passage(W, source, land=STATES, sweeps=1):
    """Solve sum_i W_i(S)[f(S)-f(S with i flipped)] = source(S), f(empty)=0."""
    f = np.zeros(2**N)
    for _ in range(sweeps):
        for s in LEVELS:
            after = land[s[:, None] ^ BITS]
            f[s] = (source[s] + (W[s] * f[after]).sum(1)) / W[s].sum(1)
    return f


def table(k):
    return occ * k[contacts]


ones = np.ones(2**N)
k_nit, k_ox = rates(E0_NIT, EPS_NIT), rates(E0_OX, EPS_OX)
R = table(k_nit)
K = R.sum(1)
invK = np.zeros(2**N)
invK[1:] = 1 / K[1:]
T = passage(R, ones)
T_full = T[FULL]
var_full = passage(R, 2 * T)[FULL] - T_full**2
var_mean_clock = passage(R, 2 * T - invK)[FULL] - T_full**2

# Limits with known answers: independent cells, and an unsupported dimer
harmonic = sum(1 / m for m in range(1, N + 1))
assert np.isclose(passage(occ * k_nit[3], ones)[FULL], harmonic / k_nit[3])
dimer = (1 << 6) | (1 << 7)
assert np.isclose(T[dimer], 1 / (2 * k_nit[1]) + 1 / k_nit[0])

# Generator assembled separately from cell coordinates
xyz = [(x, y, z) for z in range(NZ) for y in range(NY) for x in range(NX)]
touch = [[j for j in range(N)
          if sum(abs(a - b) for a, b in zip(xyz[i], xyz[j])) == 1]
         for i in range(N)]
rows, cols, vals = [], [], []
for S in range(1, 2**N):
    out = 0.0
    for i in range(N):
        if S >> i & 1:
            n = int(xyz[i][2] == 0) + sum(S >> j & 1 for j in touch[i])
            out += k_nit[n]
            if S ^ (1 << i):
                rows.append(S - 1)
                cols.append((S ^ (1 << i)) - 1)
                vals.append(-k_nit[n])
    rows.append(S - 1)
    cols.append(S - 1)
    vals.append(out)
A = coo_matrix((vals, (rows, cols)), shape=(FULL, FULL)).tocsc()
start = np.zeros(FULL)
start[-1] = 1.0
factor = splu(A, permc_spec="NATURAL", diag_pivot_thresh=0.0)
u = np.concatenate(([0.0], factor.solve(start, trans="T")))
T_forward = u.sum()
assert np.isclose(T_forward, T_full, rtol=1e-9)
survival = expm_multiply((-A.T * T_full).tocsc(), start).sum()

# ---------- KMC against the master equation ----------
RUNS = 20000
k_list = k_nit.tolist()
sample, clock = np.empty(RUNS), np.empty(RUNS)
for r in range(RUNS):
    times, clock[r] = kmc_run(neigh, support, k_list)
    sample[r] = times[-1]


def variance_and_error(x):
    d = x - x.mean()
    v = (d**2).mean()
    return v, math.sqrt(((d**4).mean() - v**2) / len(x))


se = sample.std(ddof=1) / math.sqrt(RUNS)
se_clock = clock.std(ddof=1) / math.sqrt(RUNS)
assert abs(sample.mean() - T_full) < 4 * se
assert abs(clock.mean() - T_full) < 4 * se_clock
for data, exact in ((sample, var_full), (clock, var_mean_clock)):
    v, v_error = variance_and_error(data)
    assert abs(v - exact) < 4 * v_error
kmc_survival = (sample > T_full).mean()
assert abs(kmc_survival - survival) < 4 * math.sqrt(survival * (1 - survival) / RUNS)

# Freezing the initial coordination must give a visibly different answer
T_frozen = passage(occ * k_nit[contacts[FULL]], ones)[FULL]
assert abs(T_frozen - sample.mean()) > 10 * se

# Null-event algorithm: count real trials
NULL_RUNS = 1000
trials = np.empty(NULL_RUNS)
for r in range(NULL_RUNS):
    present, left, count = [True] * N, N, 0
    coord = [s + len(v) for s, v in zip(support, neigh)]
    while left:
        count += 1
        i = int(rng() * N)
        if present[i] and rng() * k_list[0] < k_list[coord[i]]:
            present[i] = False
            left -= 1
            for j in neigh[i]:
                coord[j] -= 1
    trials[r] = count
trials_exact = N * k_nit[0] * T_full
assert abs(trials.mean() - trials_exact) < 4 * trials.std(ddof=1) / math.sqrt(NULL_RUNS)

# ---------- rate control and apparent activation energy ----------
drop = occ * (T[:, None] - T[STATES[:, None] ^ BITS])
assert drop[occ == 1].min() > 0
control = np.array([k_nit[n] / T_full * (u[:, None] * drop * (contacts == n)).sum()
                    for n in range(6)])
for n in range(6):
    shifted = []
    for sign in (1, -1):
        k = k_nit.copy()
        k[n] *= math.exp(sign * 1e-4)
        shifted.append(math.log(passage(table(k), ones)[FULL]))
    assert abs(control[n] + (shifted[0] - shifted[1]) / 2e-4) < 1e-6
assert np.isclose(control.sum(), 1.0)
E_app = (control * (E0_NIT + EPS_NIT * np.arange(6))).sum() + kT


def time_at(temp):
    return passage(table(rates(E0_NIT, EPS_NIT, temp)), ones)[FULL]


dT = 0.05
dbeta = EV / const.k * (1 / (TEMP + dT) - 1 / (TEMP - dT))
E_difference = math.log(time_at(TEMP + dT) / time_at(TEMP - dT)) / dbeta
assert abs(E_app - E_difference) < 1e-5

# ---------- selectivity of clusters and films ----------
T_ox = passage(table(k_ox), ones)[FULL]
cluster_selectivity = T_ox / T_full
ratio = k_nit[:6] / k_ox[:6]
assert ratio.min() < cluster_selectivity < ratio.max()
uniform = passage(table(rates(E0_NIT + 0.1, EPS_NIT)), ones)
assert np.allclose(uniform[1:] / T[1:], math.exp(0.1 / kT))


def film(side, k, repeats):
    """Layers per second: whole window, first half, second half."""
    near, base = box(side, side, 40, periodic=True)
    area, speeds = side * side, []
    for _ in range(repeats):
        t, _ = kmc_run(near, base, k.tolist())
        a, b, c = (t[m * area - 1] for m in (12, 20, 28))
        speeds.append((16 / (c - a), 8 / (b - a), 8 / (c - b)))
    return np.mean(speeds, axis=0)


film_nit, film_nit_small = film(24, k_nit, 4), film(12, k_nit, 16)
film_ox, film_ox_small = film(24, k_ox, 4), film(12, k_ox, 16)
size_shift = [100 * (s[0] / b[0] - 1) for s, b in
              ((film_nit_small, film_nit), (film_ox_small, film_ox))]
drift = [100 * (f[2] / f[1] - 1) for f in (film_nit, film_ox)]
assert max(map(abs, size_shift + drift)) < 5
film_cell_selectivity = film_nit[0] / film_ox[0]
assert ratio.min() < film_cell_selectivity < ratio.max()

# Cell edges from rough densities in g/cm3 and masses per Si in g/mol
a_nit = (140.28 / 3 / 3.0 / const.N_A)**(1 / 3) * 1e7
a_ox = (60.08 / 2.2 / const.N_A)**(1 / 3) * 1e7
etch_nit, etch_ox = film_nit[0] * a_nit * 60, film_ox[0] * a_ox * 60
assert 1 < etch_nit < 20

# ---------- sizes of neglected effects ----------
layer_um, diffusion, acid_density, limit_ppm = 50.0, 3e-10, 1600.0, 100.0
flux = film_nit[0] / (a_nit * 1e-9)**2
surface_density = flux * layer_um * 1e-6 / diffusion * 28.085e-3 / const.N_A
surface_ppm = surface_density / acid_density * 1e6
saturation = surface_ppm / limit_ppm
assert saturation < 1
attach = (1 - occ) * (occ @ adj > 0) * saturation * k_nit[3]
W = R + attach
T_back = passage(W, ones, sweeps=400)
residual = (W * (T_back[:, None] - T_back[STATES[:, None] ^ BITS])).sum(1)[1:] - 1
assert np.abs(residual).max() < 1e-7

anchored = occ * np.array(support)
for _ in range(N):
    anchored = occ * ((anchored + anchored @ adj) > 0)
T_detach = passage(R, ones, land=anchored @ BITS)[FULL]
assert T_detach <= T_full

sigma = 0.04
normal = np.random.default_rng(73).normal(0, sigma, (300, N))
disordered = np.array([passage(R * np.exp(-d / kT), ones)[FULL] for d in normal])
disorder_ratio = disordered.mean() / T_full
disorder_error = disordered.std(ddof=1) / math.sqrt(len(disordered)) / T_full

mode = 0.12
x = mode / kT
tunnel = (x / 2) / math.sin(x / 2)
tunnel_quad = quad(lambda y: math.exp(-y) / (1 + math.exp(-2 * math.pi * y / x)),
                   -40, 40, points=[0], limit=200)[0]
assert abs(tunnel - tunnel_quad) < 1e-6

# ---------- numbers for the text ----------
print(f"Temperature: {TEMP:.0f} K; kT: {kT:.5f} eV")
print(f"Nitride E0, eps: {E0_NIT:.2f}, {EPS_NIT:.2f} eV")
print(f"Oxide E0, eps: {E0_OX:.2f}, {EPS_OX:.2f} eV")
print(f"Attempt rate kT/h: {const.k * TEMP / const.h:.4e} 1/s")
for n in range(6):
    print(f"n={n}: nitride {k_nit[n]:.5f} 1/s, oxide {k_ox[n]:.6f} 1/s, "
          f"ratio {ratio[n]:.2f}, control {control[n]:.4f}")
print(f"Cluster: {NX} x {NY} x {NZ} cells; states: {2**N}")
print(f"Initial contacts, cell by cell: {contacts[FULL].tolist()}")
print(f"Initial total rate K: {K[FULL]:.4f} 1/s")
print(f"Unsupported dimer mean time: {T[dimer]:.5f} s")
print(f"Mean time, recursion: {T_full:.6f} s")
print(f"Mean time, forward generator: {T_forward:.6f} s")
print(f"Mean time, KMC: {sample.mean():.4f} +- {se:.4f} s ({RUNS} runs)")
print(f"Mean time, KMC with 1/K clock: {clock.mean():.4f} +- {se_clock:.4f} s")
print(f"Standard deviation, exact: {math.sqrt(var_full):.4f} s")
print(f"Standard deviation, KMC: {sample.std():.4f} s")
print(f"Standard deviation, 1/K clock, exact: {math.sqrt(var_mean_clock):.4f} s")
print(f"Variance gain of 1/K clock: {var_full / var_mean_clock:.2f}")
print(f"Survival at mean time, exact: {survival:.4f}; KMC: {kmc_survival:.4f}")
print(f"Mean time with frozen coordination: {T_frozen:.4f} s")
print(f"Null-event trials, exact: {trials_exact:.1f}; simulated: {trials.mean():.1f}")
print(f"Rejection-free events: {N}")
print(f"Apparent activation energy: {E_app:.4f} eV")
print(f"Same, temperature difference: {E_difference:.4f} eV")
print(f"Oxide cluster mean time: {T_ox:.3f} s")
print(f"Cluster selectivity (time ratio): {cluster_selectivity:.2f}")
print(f"Film selectivity (cell layers): {film_cell_selectivity:.2f}")
print(f"Film selectivity (thickness): {etch_nit / etch_ox:.2f}")
print(f"Cell edge: nitride {a_nit:.4f} nm, oxide {a_ox:.4f} nm")
print(f"Film speed: nitride {film_nit[0]:.4f}, oxide {film_ox[0]:.5f} layers/s")
print(f"Film etch rate: nitride {etch_nit:.2f}, oxide {etch_ox:.3f} nm/min")
print(f"Film shift, side 12 vs 24: {size_shift[0]:.2f} % nitride, {size_shift[1]:.2f} % oxide")
print(f"Film drift, late vs early: {drift[0]:.2f} % nitride, {drift[1]:.2f} % oxide")
print(f"Boundary layer: {layer_um:.0f} um; diffusion: {diffusion:.1e} m2/s")
print(f"Acid density: {acid_density:.0f} kg/m3; Si limit: {limit_ppm:.0f} ppm by mass")
print(f"Si at surface: {surface_ppm:.1f} ppm by mass; saturation ratio: {saturation:.3f}")
print(f"Time change, redeposition only inside the original box (outer faces closed, so an underestimate): {100 * (T_back[FULL] / T_full - 1):.2f} %")
print(f"Time change, fragments lost: {100 * (T_detach / T_full - 1):.3f} %")
print(f"Barrier disorder: {sigma:.2f} eV; mean-time factor: "
      f"{disorder_ratio:.3f} +- {disorder_error:.3f}")
print(f"Time change, bath 1 K hotter: {100 * (time_at(TEMP + 1) / T_full - 1):.2f} %")
print(f"Barrier mode: {mode:.2f} eV; tunnelling rate factor: {tunnel:.3f}")
print("PASS")
```

Output:

```
Temperature: 433 K; kT: 0.03731 eV
Nitride E0, eps: 0.97, 0.05 eV
Oxide E0, eps: 1.07, 0.06 eV
Attempt rate kT/h: 9.0223e+12 1/s
n=0: nitride 46.26802 1/s, oxide 3.172195 1/s, ratio 14.59, control 0.0004
n=1: nitride 12.11491 1/s, oxide 0.635341 1/s, ratio 19.07, control 0.0771
n=2: nitride 3.17219 1/s, oxide 0.127249 1/s, ratio 24.93, control 0.3023
n=3: nitride 0.83061 1/s, oxide 0.025486 1/s, ratio 32.59, control 0.4607
n=4: nitride 0.21749 1/s, oxide 0.005104 1/s, ratio 42.61, control 0.1401
n=5: nitride 0.05695 1/s, oxide 0.001022 1/s, ratio 55.70, control 0.0193
Cluster: 3 x 2 x 2 cells; states: 4096
Initial contacts, cell by cell: [4, 5, 4, 4, 5, 4, 3, 4, 3, 3, 4, 3]
Initial total rate K: 4.7413 1/s
Unsupported dimer mean time: 0.06288 s
Mean time, recursion: 1.462841 s
Mean time, forward generator: 1.462841 s
Mean time, KMC: 1.4636 +- 0.0037 s (20000 runs)
Mean time, KMC with 1/K clock: 1.4638 +- 0.0017 s
Standard deviation, exact: 0.5271 s
Standard deviation, KMC: 0.5260 s
Standard deviation, 1/K clock, exact: 0.2338 s
Variance gain of 1/K clock: 5.08
Survival at mean time, exact: 0.4442; KMC: 0.4433
Mean time with frozen coordination: 27.7473 s
Null-event trials, exact: 812.2; simulated: 822.0
Rejection-free events: 12
Apparent activation energy: 1.1434 eV
Same, temperature difference: 1.1434 eV
Oxide cluster mean time: 44.610 s
Cluster selectivity (time ratio): 30.50
Film selectivity (cell layers): 44.50
Film selectivity (thickness): 36.91
Cell edge: nitride 0.2958 nm, oxide 0.3566 nm
Film speed: nitride 0.3342, oxide 0.00751 layers/s
Film etch rate: nitride 5.93, oxide 0.161 nm/min
Film shift, side 12 vs 24: 0.96 % nitride, -1.32 % oxide
Film drift, late vs early: -0.44 % nitride, -0.27 % oxide
Boundary layer: 50 um; diffusion: 3.0e-10 m2/s
Acid density: 1600 kg/m3; Si limit: 100 ppm by mass
Si at surface: 18.6 ppm by mass; saturation ratio: 0.186
Time change, redeposition only inside the original box (outer faces closed, so an underestimate): 4.66 %
Time change, fragments lost: -0.081 %
Barrier disorder: 0.04 eV; mean-time factor: 1.347 +- 0.031
Time change, bath 1 K hotter: -6.82 %
Barrier mode: 0.12 eV; tunnelling rate factor: 1.609
PASS
```
